# The Pechukas stationary-phase force

When electrons change state, which force moves the nuclei? Fixing both the initial and the final electronic state gives a definite answer. This guide derives it and follows it through an avoided crossing. At each **Predict** prompt, cover the text below and try the next step first.

## 1. Premises and notation

- The nuclei have coordinates $R$ in $f$ dimensions and a common mass $M$.
- The electrons are described by a finite Hermitian matrix $H(R)$, smooth in $R$, in a basis that does not depend on $R$. The total Hamiltonian is $\hat P^2/2M+H(\hat R)$.
- The endpoints $R(t_1)=R_1$ and $R(t_2)=R_2$ are fixed, as are the normalised electronic states $|\alpha\rangle$ at $t_1$ and $|\beta\rangle$ at $t_2$.
- For a given path $R(t)$, the electronic propagator obeys
$$i\hbar\,\partial_t U(t,t_1)=H(R(t))\,U(t,t_1),\qquad U(t_1,t_1)=1 .$$

A dot denotes a time derivative, and $\nabla$ acts on $R$.

## 2. The reduced propagator

Split the time interval into steps of length $\epsilon$. By the Trotter product formula, each step may be replaced by a kinetic factor times an electronic factor. Between position states this gives
$$\left(\frac{M}{2\pi i\hbar\epsilon}\right)^{f/2}\exp\!\left[\frac{iM(R_{k+1}-R_k)^2}{2\hbar\epsilon}\right]e^{-iH(R_k)\epsilon/\hbar}.$$

The first two factors are numbers and the last is a matrix. Multiplying the steps therefore leaves the matrices in time order, and as $\epsilon\to0$ their product becomes $U(t_2,t_1)$. In path-integral notation,
$$K_{\beta\alpha}=\int\!\mathcal D R\;e^{iS_0[R]/\hbar}\,T_{\beta\alpha}[R],$$
$$S_0=\int_{t_1}^{t_2}\tfrac12M\dot R^2\,dt,\qquad T_{\beta\alpha}=\langle\beta|U(t_2,t_1)|\alpha\rangle .$$

**Predict.** $T_{\beta\alpha}$ is complex. Which part of it belongs in the phase that must be made stationary?

Where $T_{\beta\alpha}\neq0$, write $T_{\beta\alpha}=|T_{\beta\alpha}|e^{i\arg T_{\beta\alpha}}$. The total phase, multiplied by $\hbar$, is
$$\Phi[R]=S_0[R]+\hbar\,\mathrm{Im}\ln T_{\beta\alpha}[R].$$

The stationary-phase premise is that $|T_{\beta\alpha}|$ varies slowly compared with $e^{i\Phi/\hbar}$. It then acts as a prefactor, and the selected real paths satisfy $\delta\Phi=0$.

## 3. Varying the path

Let $R\to R+\delta R$, with $\delta R$ zero at both ends. Integration by parts gives
$$\delta S_0=\int_{t_1}^{t_2}M\dot R\cdot\delta\dot R\,dt=-\int_{t_1}^{t_2}M\ddot R\cdot\delta R\,dt .$$

For the electronic part, vary the propagator equation to first order:
$$i\hbar\,\partial_t\delta U=H\,\delta U+(\delta R\cdot\nabla H)\,U,\qquad \delta U(t_1,t_1)=0 .$$

Set $\delta U=UX$. The terms containing $H$ cancel, leaving $i\hbar\dot X=U^\dagger(\delta R\cdot\nabla H)U$. Integrate this and use $U(t_2,t_1)U^\dagger(t,t_1)=U(t_2,t)$:
$$\delta U(t_2,t_1)=-\frac{i}{\hbar}\int_{t_1}^{t_2}U(t_2,t)\,(\delta R\cdot\nabla H)\,U(t,t_1)\,dt .$$

Since $\delta\ln T_{\beta\alpha}=\delta T_{\beta\alpha}/T_{\beta\alpha}$,
$$\hbar\,\mathrm{Im}\,\delta\ln T_{\beta\alpha}=\mathrm{Im}\!\left[-i\int_{t_1}^{t_2}\delta R\cdot\frac{\langle\beta|U(t_2,t)\nabla H\,U(t,t_1)|\alpha\rangle}{T_{\beta\alpha}}\,dt\right].$$

**Predict.** Does the force contain the real or the imaginary part of this ratio?

For any complex $z$, $\mathrm{Im}(-iz)=-\mathrm{Re}\,z$. Because $\delta R(t)$ is arbitrary between the endpoints, $\delta\Phi=0$ requires

$$\boxed{M\ddot R(t)=-\mathrm{Re}\,\frac{\langle\beta|U(t_2,t)\,\nabla H(R(t))\,U(t,t_1)|\alpha\rangle}{\langle\beta|U(t_2,t_1)|\alpha\rangle}}$$

This is the Pechukas force. It is non-local in time: $U(t,t_1)$ depends on the path before $t$, and $U(t_2,t)$ depends on the path after $t$. The path and the propagator must therefore be found together, as the solution of a boundary-value problem.

## 4. Energy conservation between channels

Define a forward state and a backward state,
$$|\psi(t)\rangle=U(t,t_1)|\alpha\rangle,\qquad |\chi(t)\rangle=U^\dagger(t_2,t)|\beta\rangle .$$

Both obey the same Schrödinger equation, so $\langle\chi|\psi\rangle=T_{\beta\alpha}$ at every $t$. The force becomes $-\mathrm{Re}[\langle\chi|\nabla H|\psi\rangle/T_{\beta\alpha}]$.

**Predict.** Which electronic energy should be added to $\tfrac12M\dot R^2$ to make a constant?

Try
$$\mathcal E(t)=\tfrac12M\dot R^2+\mathrm{Re}\,\frac{\langle\chi|H|\psi\rangle}{T_{\beta\alpha}} .$$

Differentiating the matrix element gives
$$\frac{d}{dt}\langle\chi|H|\psi\rangle=\frac{i}{\hbar}\langle\chi|H^2|\psi\rangle+\langle\chi|\dot R\cdot\nabla H|\psi\rangle-\frac{i}{\hbar}\langle\chi|H^2|\psi\rangle .$$

The outer terms cancel. By the boxed equation, the middle term contributes $-M\dot R\cdot\ddot R$ to $\dot{\mathcal E}$, which cancels the kinetic contribution. Hence $\dot{\mathcal E}=0$.

Now let $|\alpha\rangle$ be an eigenstate of $H(R_1)$ with energy $E_\alpha(R_1)$, and $|\beta\rangle$ an eigenstate of $H(R_2)$ with energy $E_\beta(R_2)$. Evaluating $\mathcal E$ at the two ends gives
$$\tfrac12M\dot R(t_1)^2+E_\alpha(R_1)=\tfrac12M\dot R(t_2)^2+E_\beta(R_2).$$

The nuclei thus pay the full energy difference between the two chosen channels, whatever the probability of the transition.

## 5. Two adiabats

Take a real two-state $H$ with non-degenerate adiabats $E_1<E_2$ along the path. Choose real, smooth, normalised eigenvectors $|1\rangle,|2\rangle$ and define
$$\Delta=E_2-E_1,\qquad d_{12}=\langle1|\nabla2\rangle=-\langle2|\nabla1\rangle .$$

Differentiating $\langle1|H|2\rangle=0$ gives $-E_2d_{12}+\langle1|\nabla H|2\rangle+E_1d_{12}=0$, so
$$\langle1|\nabla H|2\rangle=\langle2|\nabla H|1\rangle=\Delta\,d_{12},\qquad \langle j|\nabla H|j\rangle=\nabla E_j .$$

Expand $|\psi\rangle=\sum_jc_j|j\rangle$ and $|\chi\rangle=\sum_j\chi_j|j\rangle$, and define
$$w=\frac{\chi_2^*c_2}{T_{\beta\alpha}},\qquad s=\frac{\chi_1^*c_2+\chi_2^*c_1}{T_{\beta\alpha}} .$$

Since $\chi_1^*c_1+\chi_2^*c_2=T_{\beta\alpha}$, the weight of the lower adiabat is $1-w$. The Pechukas force becomes
$$M\ddot R=-(1-\mathrm{Re}\,w)\nabla E_1-\mathrm{Re}\,w\,\nabla E_2-\Delta\,\mathrm{Re}(s)\,d_{12}.$$

**Predict.** The last term points along $d_{12}$. How is it tied to the rate at which $w$ changes?

The Schrödinger equation gives $\dot c_2=-iE_2c_2/\hbar+(\dot R\cdot d_{12})c_1$, and $\chi_2$ obeys the same equation with $\chi_1$ in place of $c_1$. In the derivative of $\chi_2^*c_2$ the energy terms cancel, leaving
$$\dot w=(\dot R\cdot d_{12})\,s .$$

For a transition from $|1(R_1)\rangle$ to $|2(R_2)\rangle$, $c_2(t_1)=0$ and $\chi_1(t_2)=0$. Thus $w$ starts at 0 and ends at 1.

## 6. A localised transition gives an impulse

Add these premises:

- $d_{12}$ vanishes along the path except in a window of duration $\tau\to0$.
- Inside the window $d_{12}$ keeps a fixed direction, along the unit vector $n$.
- $w$ and $\nabla E_j$ stay bounded, and $E_1$ and $E_2$ are continuous.

Outside the window $\dot w=0$. The path therefore feels $-\nabla E_1$ before the window and $-\nabla E_2$ after it. Inside, the two gradient terms contribute a momentum change of order $\tau$, which vanishes. The coupling term can grow as $1/\tau$ and leaves a finite impulse
$$J\,n=-\int_{\rm window}\Delta\,\mathrm{Re}(s)\,d_{12}\,dt .$$

**Predict.** The integral contains the unknown $s$. Can $J$ be found without solving for it?

Yes. Let $p_n=M\dot R\cdot n$, with value $p_-$ just before the window. The momentum perpendicular to $n$ does not change. In the adiabatic basis, $\mathrm{Re}[\langle\chi|H|\psi\rangle/T_{\beta\alpha}]=E_1+\Delta\,\mathrm{Re}\,w$, so conservation of $\mathcal E$ gives
$$p_n(t)^2=p_-^2-2M\Delta\,\mathrm{Re}\,w(t).$$

Assume that the right-hand side stays positive throughout the window. Then $p_n$ cannot change sign. Setting $w=1$ at the end gives
$$J=-p_-+\mathrm{sgn}(p_-)\sqrt{p_-^2-2M\Delta}.$$

This is a momentum jump along $d_{12}$, with its size fixed by energy conservation.

## 7. Summing over final states

Return to a general $H$. Choose one common path $R(t)$ and a complete orthonormal set of final states $|\beta\rangle$. Let $F_\beta$ be the Pechukas force expression evaluated on that path, and let $P_\beta=|T_{\beta\alpha}|^2$.

**Predict.** What happens to the denominators in $\sum_\beta P_\beta F_\beta$?

Each one cancels, because $|T_{\beta\alpha}|^2/T_{\beta\alpha}=T_{\beta\alpha}^*$. A channel with $T_{\beta\alpha}=0$ is assigned the value zero that the product $T_{\beta\alpha}^*\langle\chi|\nabla H|\psi\rangle$ then has. Therefore
$$\sum_\beta P_\beta F_\beta=-\mathrm{Re}\sum_\beta\langle\alpha|U^\dagger(t_2,t_1)|\beta\rangle\langle\beta|U(t_2,t)\nabla H\,U(t,t_1)|\alpha\rangle .$$

Completeness removes the sum, and $U^\dagger(t_2,t_1)U(t_2,t)=U^\dagger(t,t_1)$. The result is
$$\boxed{\sum_\beta P_\beta F_\beta=-\langle\psi(t)|\nabla H|\psi(t)\rangle}$$

This is the Ehrenfest force. The dependence on the future path has dropped out. A path driven by this force conserves $\tfrac12M\dot R^2+\langle\psi|H|\psi\rangle$, because $\frac{d}{dt}\langle\psi|H|\psi\rangle=\dot R\cdot\langle\psi|\nabla H|\psi\rangle$.

The common path matters. Stationary paths that start with the same momentum but end in channels of different energy leave with different speeds, by Section 4.

## 8. Illustration: Tully's single crossing near threshold

Use atomic units, $\hbar=m_e=E_h=a_0=1$, and one coordinate $x$. The model is
$$H_{11}=-H_{22}=\mathrm{sgn}(x)\,A\,(1-e^{-B|x|}),\qquad H_{12}=H_{21}=Ce^{-Dx^2},$$
with assumed parameters $A=$ 0.01, $B=$ 1.6, $C=$ 0.005, $D=$ 1 and $M=$ 2000. The adiabats are
$$E_2(x)=\sqrt{H_{11}^2+H_{12}^2},\qquad E_1(x)=-E_2(x),$$
which tend to $\pm A$ far from the crossing and equal $\pm C$ at $x=0$.

A particle arrives from the left on the lower adiabat with momentum $k=$ 9.5. We choose the upper adiabat on the right as the final channel and assume a localised transition at $x=0$.

**Predict.** The gap at the crossing is twice $C$. Does that gap set the threshold for leaving on the upper adiabat?

No. Far from the crossing the channels differ by twice $A$, so energy conservation gives the exit momentum
$$k'=\sqrt{k^2-4MA},\qquad k_{\rm th}=\sqrt{4MA}.$$

Here $k_{\rm th}=$ 8.94, and the incoming kinetic energy exceeds the threshold energy $k_{\rm th}^2/(2M)$ by 12.8 percent.

We must also check that the path does not turn back on the way. It cannot if $E_2(x)\le A$ everywhere. With $u=e^{-B|x|}$, this condition reads $C^2e^{-2Dx^2}\le A^2(2u-u^2)$. Since $2u-u^2\ge u$, it is enough that
$$B|x|-2Dx^2\le2\ln(A/C).$$

The left side has maximum $B^2/8D=$ 0.320, while the right side is 1.39. The condition holds. The kinetic energy is $k^2/2M-A-E_1(x)$ before the jump and $k^2/2M-A-E_2(x)$ after it, so both remain positive for $k>k_{\rm th}$.

At $x=0$ the momenta just before and just after the transition are
$$p_-=\sqrt{k^2-2M(A-C)},\qquad p_+=\sqrt{k^2-2M(A+C)} .$$

Their difference is the impulse $J=p_+-p_-$, in agreement with Section 6 when $\Delta$ is twice $C$.

For comparison, take an Ehrenfest path that is transmitted with an assumed final upper-state population $P=$ 0.3. Far from the crossing its electronic energy is $-A+2AP$, so its exit momentum is $\sqrt{k^2-4MAP}$.

| Quantity | Value (atomic units) |
|---|---|
| Momentum before the transition, $p_-$ | 8.38 |
| Momentum after the transition, $p_+$ | 5.50 |
| Impulse, $J$ | −2.88 |
| Exit momentum, upper channel | 3.20 |
| Exit momentum, lower channel | 9.5 |
| Exit momentum, Ehrenfest path | 8.14 |

The impulse is negative: the nuclei slow down to pay for the excitation. The particle then climbs the upper adiabat from $C$ to $A$ and slows further. Near threshold the exit momentum is sensitive to the incoming one, since $dk'/dk=k/k'=$ 2.97.

If the two channels carry probabilities $P$ and $1-P$, their mean exit kinetic energy is $k^2/2M-2AP$, exactly that of the Ehrenfest path. Their mean exit momentum is 7.61, below the Ehrenfest value of 8.14. The Ehrenfest path thus reproduces the mean energy with a single momentum that belongs to neither channel.

Below $k_{\rm th}$ the channel energy law leaves no real stationary path that exits on the upper adiabat. The Ehrenfest energy balance, in contrast, still permits an exit with upper population $P$ whenever $P<k^2/(4MA)$.